# How a ten percent stress cut slows a film crack

## Question

I have an exercise on cracks that creep slowly through a film bonded to a substrate. It says that the crack velocity scales as the stress intensity to the twentieth power, and asks me to show that reducing the film stress by 10 percent slows propagation about eightfold.

I am stuck in three places. Twenty times 10 percent is 200 percent, which cannot be a reduction. I also don't see why the stress intensity $K$ should be proportional to the film stress, since the substrate lets the film relax only near the crack. And I have read that the energy release rate goes as stress squared, so should the exponent be 10, 20 or 40? Finally, how far could I trust the factor of eight for a real film?

## Answer

The exponent acts on the ratio of the stresses. The velocity is therefore multiplied by 0.9 twenty times over; the 10 percent cuts are not added. First, though, $K$ has to be tied to the film stress, and a one-dimensional model of the film is enough for that.

### The film beside a crack

Let the film have thickness $h$ and carry a uniform tensile stress $\sigma$ before it cracks. A straight crack cuts through its whole thickness. Let $x$ be the distance from the crack on one side, and $u(x)$ the displacement of the film away from the crack, averaged over the thickness. Far from the crack $u=0$.

I assume linear elasticity and no extra strain along the crack. The relevant stiffness is then the plane-strain modulus $E'=E/(1-\nu^2)$, with $E$ Young's modulus and $\nu$ Poisson's ratio. The stress across the crack plane is

$$s(x)=\sigma+E'u'(x).$$

The substrate resists the displacement. In the shear-lag model it pulls back with a force $ku$ per unit area of interface, where $k$ is a constant stiffness. A strip of film between $x$ and $x+dx$, of unit length along the crack, feels $h\,s(x+dx)$ to the right, and $h\,s(x)$ and $ku\,dx$ to the left. Balance gives $h\,s'=ku$, or

$$hE'u''=ku .$$

The solution that vanishes far away is

$$u=u_0e^{-x/\ell},\qquad \ell=\sqrt{\frac{hE'}{k}} .$$

The relaxation length $\ell$ is the distance over which the substrate restores the film stress. The crack face itself carries no stress, so $s(0)=0$. With $u'(0)=-u_0/\ell$ this becomes

$$\sigma-\frac{E'u_0}{\ell}=0\quad\Rightarrow\quad u_0=\frac{\sigma\ell}{E'} .$$

So the constraint limits how far the film relaxes, but the opening is still proportional to $\sigma$. The length $\ell$ contains no stress.

### The energy released

When a film under stress $\sigma$ receives the extra strain $u'$, its energy density changes by $\sigma u'+\tfrac12E'u'^2$. The substrate stores $\tfrac12ku^2$ per unit area. On one side, per unit crack length, the energy released is minus the total change:

$$R=-\int_0^\infty\left[h\sigma u'+\tfrac12hE'u'^2+\tfrac12ku^2\right]dx .$$

The three integrals are

$$\int_0^\infty u'\,dx=-u_0,\qquad \int_0^\infty u'^2dx=\frac{u_0^2}{2\ell},\qquad \int_0^\infty u^2dx=\frac{u_0^2\ell}{2}.$$

Since $k=hE'/\ell^2$, the last two terms of $R$ are equal, each $hE'u_0^2/(4\ell)$. Hence

$$R=h\sigma u_0-\frac{hE'u_0^2}{2\ell}=h\sigma u_0-\tfrac12h\sigma u_0=\tfrac12h\sigma u_0,$$

where $E'u_0/\ell=\sigma$ was used. There are two sides, and a unit length of crack has area $h$. The energy released per unit crack area is therefore

$$G=\frac{2R}{h}=\sigma u_0=\frac{\sigma^2\ell}{E'} .$$

This is also the driving force on the front of a long crack. When the front advances by a small distance, the region around it moves along unchanged. The net effect is to turn a strip of uncracked film far ahead into a strip of cracked film far behind, relaxed near the crack as computed above. The energy released does not depend on how long the crack already is.

For a crack opened in tension under plane strain, $K$ and $G$ are related by $K^2=E'G$. I use this to define $K$ as an average over the film thickness. Then

$$K=\sqrt{E'G}=\sigma\sqrt{\ell}.$$

That settles the second difficulty: at fixed $\ell$, $K$ is proportional to $\sigma$. None of these formulas contains a physical constant, so they read the same in atomic units.

### The factor of eight

Write the velocity law as $v=AK^n$ with $n=20$. The coefficient $A$ depends on the material, the temperature and the humidity. All of these are held fixed, as are the thickness and the elastic constants. For stresses $\sigma_1$ before and $\sigma_2$ after the reduction,

$$\frac{v_2}{v_1}=\frac{A(\sigma_2\sqrt\ell)^{n}}{A(\sigma_1\sqrt\ell)^{n}}=\left(\frac{\sigma_2}{\sigma_1}\right)^{n}.$$

A reduction by 10 percent means $\sigma_2/\sigma_1=0.9$. Repeated squaring gives $0.9^2=0.81$, $0.9^4=0.6561$, $0.9^8=0.4305$ and $0.9^{16}=0.1853$. Therefore

$$\frac{v_2}{v_1}=0.9^{16}\times0.9^4=0.1853\times0.6561=0.1216,\qquad \frac{v_1}{v_2}=8.23 .$$

The crack runs at about one eighth of its former speed, as was to be shown.

Your "200 percent" does mean something, but for the logarithm of the velocity:

$$\ln\frac{v_1}{v_2}=-20\ln(1-0.1)=20\left(0.1+\frac{0.1^2}{2}+\frac{0.1^3}{3}+\dots\right)=2.107 .$$

The first term alone gives $e^2=7.39$. The remaining terms add 0.107 and raise the factor by $e^{0.107}=1.11$, to 8.23. To find the stress cut $r$ that gives a chosen slowdown $f$, solve $(1-r)^{-n}=f$:

$$r=1-f^{-1/n}.$$

For $f=8$ and $n=20$ this is 9.87 percent.

### Ten, twenty or forty?

Because $G=K^2/E'$, the same law can be written $v\propto G^{10}$. The stress cut lowers $G$ by the factor $0.81$, and $0.81^{10}=0.9^{20}$. The answer is the same.

A law $v\propto G^{20}$ would be a different law. It means $v\propto\sigma^{40}$, and the slowdown would be $8.23^2\approx68$. Before using a quoted exponent, check whether it belongs to $K$ or to $G$.

### Does the crack have to be long?

For a steady speed, yes; for the ratio, no. I extended the model to a sheet in which $u$ also varies along the crack direction $y$, with shear modulus $\mu=E/[2(1+\nu)]$:

$$h\left(E'\frac{\partial^2u}{\partial x^2}+\mu\frac{\partial^2u}{\partial y^2}\right)=ku .$$

I solved it on a grid of spacing $0.1\,\ell$ for $\nu=0.25$ and took $G$ from the energy released when the front advances by one grid step. For half-lengths of $0.2\,\ell$, $\ell$, $3\,\ell$ and $5\,\ell$, $G$ was 0.635, 0.979, 0.9987 and 0.9988 times the long-crack formula. The grid makes the first two values too high: in the continuum limit they are 0.452 and 0.970. The error is about 40 percent for the shortest crack, whose half-length spans only two grid steps, and about 1 percent for the next. The driving force has settled once the half-length reaches a few $\ell$.

The final 0.12 percent deficit comes from the grid. For spacing $a\ell$, the decaying solution of the difference equation has $u_0$ smaller by the factor $1/\sqrt{1+a^2/4}$, which is 0.9988 for $a=0.1$.

A short crack therefore accelerates as it grows. But the equations are linear, so at a given half-length $L$ one can write $K=\sigma F(L)$, where $F$ does not contain the stress. The time to grow from $L_1$ to $L_2$ is

$$t=\int_{L_1}^{L_2}\frac{dL}{v}=\frac{1}{A\sigma^{n}}\int_{L_1}^{L_2}\frac{dL}{F(L)^{n}} .$$

The last integral is the same for both stresses. The time grows by $(\sigma_1/\sigma_2)^n=8.23$ even if the crack starts short, provided the power law holds all the way.

### Numbers for a glass film

Take values that are roughly those of an organosilicate glass film, a low-permittivity insulator, on silicon in humid air: $E=8.0$ GPa, $\nu=0.25$, $\sigma=60$ MPa and $h=2000$ nm. The modulus is $E'=8.0/(1-0.0625)=8.53$ GPa. I choose $\ell=1.5h=3000$ nm and a starting velocity of 1000 nm/s as model values. This $\ell$ is on the high side: plane-strain elasticity for such a film, cracked down to a silicon substrate, gives about $1.11h$. That would lower $G_1$ to about 0.94 J/m² and $K_1$ to about 0.089 MPa√m, but leave the velocity ratio unchanged. With the model value,

$$G_1=\frac{(60\ \text{MPa})^2\times3.0\times10^{-6}\ \text{m}}{8530\ \text{MPa}}=1.27\ \text{J/m}^2,$$

$$K_1=60\ \text{MPa}\times\sqrt{3.0\times10^{-6}\ \text{m}}=0.104\ \text{MPa}\sqrt{\text m}.$$

At 54 MPa these fall to $G_2=1.03$ J/m² and $K_2=0.0935$ MPa√m. The velocity becomes $1000\times0.1216=121.6$ nm/s, or 10.5 mm/day. Crossing 1 mm takes 8225 s instead of 1000 s. The crack has slowed, but it has not stopped.

The ratio is much safer than the absolute speed. If the true $\ell$ were twice my value, $K$ would be larger by $\sqrt2$. At fixed $A$ the velocity would rise by $2^{10}=1024$, while the ratio would stay at 8.23. This is why I chose the starting velocity instead of predicting it.

### If the thickness changes too

The ratio credits the whole effect to stress, so $\ell$ must not change. On a thick uniform substrate, $h$ is the only length that can set the interface stiffness. Dimensional analysis then gives $k=E'/(c^2h)$, where the number $c$ depends on the elastic constants. It follows that $\ell=ch$ and $K=\sigma\sqrt{ch}$.

Thinning the film by 10 percent at unchanged stress then gives a slowdown of $0.9^{-10}=2.87$. Doing both gives $8.23\times2.87\approx24$.

The shear-lag model has another limit, in which the film sits on a layer of fixed thickness so compliant that its shear alone sets $k$. Then $k$ does not depend on $h$, so $\ell\propto\sqrt h$ and $K\propto h^{1/4}$, and the same thinning gives only $0.9^{-5}=1.69$. This requires $\ell$ to be much larger than both thicknesses, so a real layer need not reach that limit.

### When the velocity law is not a pure power

A power law fitted over a limited range may hide another dependence. To compare alternatives fairly, give each the same initial slope, $d\ln v/d\ln K=20$, at $K_1$.

- **Exponential in $K$.** For $v\propto e^{bK}$ the slope is $bK$, so $bK_1=20$. The slowdown is $e^{20\times0.1}=7.39$.
- **Exponential in $G$.** For $v\propto e^{\beta G}$ the slope is $2\beta G$, because $G\propto K^2$. Thus $\beta G_1=10$. Since $G$ falls by 19 percent, the slowdown is $e^{1.9}=6.69$.
- **With a threshold.** If bonds can also re-form, a simple law is $v\propto\sinh[\beta(G-G_{\rm th})]$, the difference of a forward and a backward rate. Take $G_{\rm th}=0.7G_1=0.886$ J/m². The slope condition is $2\beta G_1\coth(0.3\,\beta G_1)=20$, which gives $\beta G_1\approx9.95$. The slowdown is $\sinh(0.3\,\beta G_1)/\sinh(0.11\,\beta G_1)=7.44$.

The threshold case has a limit worth noticing. If $G_{\rm th}$ lies between $0.81G_1=1.03$ J/m² and $G_1$, the original crack grows but the crack at reduced stress does not. The slowdown is then no longer a finite factor.

At high speed, growth may instead be limited by how fast water reaches the crack tip. If the times for transport and reaction add, $1/v=1/v_{\rm r}+1/v_{\rm t}$. Here $v_{\rm r}$ is the reaction-limited speed and $v_{\rm t}$ the transport limit. With $v_{\rm t}=10^5$ nm/s as a model value, and 1000 and 121.6 nm/s as the reaction-limited speeds,

$$\frac{v_1}{v_2}=\frac{1/121.6+1/10^5}{1/1000+1/10^5}=8.15 .$$

The correction is small here because both speeds are far below the limit. If both reaction-limited speeds were well above it, both cracks would run at nearly $v_{\rm t}$, and the stress cut would hardly matter.

### How far to trust it for a real film

The modulus and stress above are in the rough range of such glasses, but 2000 nm is thick compared with the insulating levels of modern chips. One assumption that is easily broken in use is a fixed environment. If the velocity is proportional to humidity, a rise from 40 to 50 percent speeds the crack by 1.25 and leaves a net slowdown of $8.23/1.25\approx6.6$.

Heating acts in two opposite ways. Suppose the film expands more than silicon by 10 ppm/K, a rough value. Heating by 10 K then lowers the tension by

$$\frac{E}{1-\nu}\,\Delta\alpha\,\Delta T=\frac{8000\ \text{MPa}}{0.75}\times10^{-5}\times10=1.07\ \text{MPa}.$$

At 60 MPa this alone multiplies the velocity by $(1-1.07/60)^{20}=0.70$. If the reaction has an activation energy of 0.50 eV, again a rough value, going from 300 to 310 K multiplies the velocity by 1.87 at fixed $K$. The product is 1.30, so for these inputs the warmer crack is faster.

The inputs to the ratio matter just as much:

- With $n=18$ or $22$ instead of 20, a 10 percent stress cut gives a slowdown of 6.7 or 10.2.
- With $n=20$, a cut of 9 or 11 percent gives 6.6 or 10.3.

One percentage point in the stress reduction thus matters about as much as two units in the exponent.

Nonlinear elasticity should matter less. The strain released at the crack face is $\sigma/E'=0.70$ percent. Suppose it changes $K$ by a factor $1+b\sigma/E'$, with $b$ a number of order one. Between the two stresses this factor changes by about $0.0007b$, and the twentieth power turns that into about $1.4b$ percent of the slowdown.

A change of deposition or curing that lowers the stress may also change the glass itself, and with it $E'$, $A$ or $n$. The factor of eight then no longer describes the whole change. It applies when the stress is the only thing that differs and both cracks stay within the range where $n=20$ was found.

The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Young modulus: 8.0 GPa
Poisson ratio: 0.25 (no unit)
plane-strain modulus: 8.53 GPa
film thickness: 2000 nm
relaxation length / thickness: 1.5 (no unit)
relaxation length: 3000 nm
velocity exponent: 20 (no unit)
stress before, after: 60.0, 54.0 MPa
G before, after: 1.266, 1.025 J/m^2
K before, after: 0.1039, 0.0935 MPa sqrt(m)
K after / before: 0.9000 (no unit)
velocity before, after: 1000.0, 121.6 nm/s
velocity after, converted: 10.50 mm/day
velocity after / before: 0.1216 (no unit)
slowdown: 8.225 times
time to cross 1 mm before: 1000 s
time to cross 1 mm after: 8225 s
small-change estimate: 7.389 times
stress cut for exactly eightfold: 9.87 percent
sheet G / long-crack formula, half-length 600 nm: 0.6354
sheet G / long-crack formula, half-length 3000 nm: 0.9790
sheet G / long-crack formula, half-length 9000 nm: 0.9987
sheet G / long-crack formula, half-length 15000 nm: 0.9988
slowdown, law exponential in K: 7.39 times
slowdown, law exponential in G: 6.69 times
slowdown, law with threshold: 7.44 times
threshold G used: 0.886 J/m^2
threshold G that stops reduced-stress crack: 1.025 J/m^2
transport plateau used: 100000 nm/s
slowdown with plateau: 8.15 times
starting temperature, heating: 300, 10 K
expansion difference: 10 ppm/K
activation energy: 0.50 eV
stress lost on heating: 1.07 MPa
velocity factor from that stress loss: 0.70
velocity factor from activated rate: 1.87
net heating velocity factor: 1.30
humidity before, after: 40, 50 percent
humidity velocity factor: 1.25
slowdown if exponent is 18: 6.66 times
slowdown if exponent is 22: 10.15 times
slowdown if stress cut is 9 percent: 6.59 times
slowdown if stress cut is 11 percent: 10.28 times
slowdown from 10 percent thinner film alone: 2.87 times
elastic strain before cracking: 0.70 percent
```
